# Canonical temperature fluctuations of a small metal island at 100 mK: a numerical check

```python
"""
Temperature fluctuations of a small metal island in contact with a heat bath.

Result under test: with electronic heat capacity C = gamma*V*T, the effective
electron temperature Te, defined by energy E = gamma*V*Te**2/2, has
    standard deviation sigma_T = sqrt(k*T**2/C) = sqrt(k*T/(gamma*V)).
With electron-phonon power Sigma*V*(Te**5 - T**5), the conductance is
G = 5*Sigma*V*T**4, the relaxation time is tau = C/G, and the one-sided spectrum
is S_T(f) = (4*k*T**2/G)/(1 + (2*pi*f*tau)**2).
Symbols: k Boltzmann constant, T bath temperature, V volume, gamma Sommerfeld
coefficient per volume, Sigma electron-phonon coupling constant. SI units.
"""
import math
import numpy as np
from scipy.constants import k, h, hbar, e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Inputs: the island, and rough typical values for a copper film
length, width, thickness = 1000e-9, 100e-9, 100e-9
V = length * width * thickness
gamma, T = 100.0, 0.100
Sigma = 2e9            # W/(m^3 K^5), rough
diffusion = 0.01       # m^2/s, rough
sound = 4000.0         # m/s, rough
debye = 340.0          # K, rough
atoms = 8.5e28         # 1/m^3, rough
band = 10e3            # Hz, thermometer bandwidth

# Derived formulas
C = gamma * V * T
sigma_T = math.sqrt(k * T**2 / C)
sigma_E = math.sqrt(k * T**2 * C)
G = 5 * Sigma * V * T**4
tau = C / G
S0 = 4 * k * T**2 / G
seen = sigma_T * math.sqrt(2 / math.pi * math.atan(2 * math.pi * band * tau))

# Test 1: explicit sum over the single-electron levels of this island
density = 3 * gamma / (math.pi**2 * k**2)      # states per J and m^3, both spins
spacing = 2 / (density * V)                    # between spin-degenerate levels


def level_sums(temp):
    """Excitation energy and its variance for independent electrons."""
    count = int(45 * k * temp / spacing)
    eps = (np.arange(count) + 0.5) * spacing
    f = 1 / (np.exp(eps / (k * temp)) + 1)
    # particles above and holes below the Fermi level contribute equally
    return 4 * np.sum(eps * f), 4 * np.sum(eps**2 * f * (1 - f))


level_sigma = {}
for temp in (0.05, 0.1, 0.2):
    step = 1e-3 * temp
    C_levels = (level_sums(temp + step)[0] - level_sums(temp - step)[0]) / (2 * step)
    variance = level_sums(temp)[1]
    assert abs(C_levels / (gamma * V * temp) - 1) < 1e-4
    assert abs(variance / (k * temp**2 * C_levels) - 1) < 1e-4
    level_sigma[temp] = math.sqrt(variance) / C_levels
    assert abs(level_sigma[temp] / math.sqrt(k * temp / (gamma * V)) - 1) < 1e-4

# Test 2: exact energy distribution at fixed particle number.
# Spinless electrons on equally spaced levels have p(n) states at excitation
# energy n level spacings, p(n) being the number of integer partitions of n.
n_max = 13000
partitions = [1] + [0] * n_max
for n in range(1, n_max + 1):
    total, j = 0, 1
    while True:
        g1 = j * (3 * j - 1) // 2
        if g1 > n:
            break
        term = partitions[n - g1]
        g2 = g1 + j
        if g2 <= n:
            term += partitions[n - g2]
        total += term if j % 2 else -term
        j += 1
    partitions[n] = total
log_p = np.array([math.log(p) for p in partitions])
energy_n = np.arange(n_max + 1)


def exact_small_island(t):
    """t = kT/spacing; returns C/k, variance ratio, scaled mean shift, 1-sigma weight."""
    C_over_k = math.pi**2 * t / 3
    log_w = log_p - energy_n / t
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    te = np.sqrt(energy_n / (math.pi**2 * t**2 / 6))     # Te/T
    mean = w @ te
    var = w @ (te - mean)**2
    inside = w[np.abs(te - mean) < math.sqrt(var)].sum()
    return C_over_k, var * C_over_k, (mean - 1) * C_over_k, inside


small30, small60 = exact_small_island(30), exact_small_island(60)
# corrections to the law are of relative order k/C, here 1 and 0.5 percent
assert abs(small60[1] - 1) < 0.02
assert abs(small60[1] - 1) < abs(small30[1] - 1)
assert abs(small60[2] + 1) < 0.05
assert abs(small60[3] - math.erf(1 / math.sqrt(2))) < 0.005

# Test 3: conductance and power noise from individual phonon events
zeta_integral = quad(lambda x: x**4 / math.expm1(x), 0, 60)[0]


def emitted_power(te):
    """Power by quadrature over phonon energy x*k*T, electrons at te."""
    integral = quad(lambda x: x**4 / math.expm1(x * T / te), 0, 60)[0]
    return Sigma * V * T**5 * integral / zeta_integral


dT = 1e-3 * T
G_numeric = (emitted_power(T + dT) - emitted_power(T - dT)) / (2 * dT)
event_integral = quad(lambda x: x**5 * math.exp(-x) / math.expm1(-x)**2, 0, 60)[0]
power_noise = 4 * k * T * Sigma * V * T**5 * event_integral / zeta_integral
assert abs(G_numeric / G - 1) < 1e-4
assert abs(power_noise / (4 * k * T**2 * G_numeric) - 1) < 1e-4

# Test 4: master equation for the island energy, in steps of k*T, with phonons
# absorbed and emitted one by one; no linearization and no Gaussian noise.
centre, half = C / (2 * k), 7 * math.sqrt(C / k)
energy = np.arange(int(centre - half), int(centre + half) + 1)   # units of k*T
te_state = np.sqrt(2 * energy * k * T / (gamma * V))
size = len(energy)
rate_unit = Sigma * V * T**5 / (zeta_integral * k * T)
W = np.zeros((size, size))
index = np.arange(size)
for m in range(1, 41):
    n_bath = 1 / math.expm1(m)
    n_el = 1 / np.expm1(m * T / te_state)
    up = rate_unit * m**3 * n_bath * (1 + n_el)
    down = rate_unit * m**3 * n_el * (1 + n_bath)
    low, high = index[:-m], index[m:]
    W[high, low] += up[low]
    W[low, low] -= up[low]
    W[low, high] += down[high]
    W[high, high] -= down[high]
A = W.copy()
A[-1] = rate_unit
rhs = np.zeros(size)
rhs[-1] = rate_unit
prob = np.linalg.solve(A, rhs)
assert prob.min() > -1e-10
x_dev = te_state - prob @ te_state
jump_sigma = math.sqrt(prob @ x_dev**2)


def jump_spectrum(freq):
    """One-sided spectrum of Te from the master equation, K^2/Hz."""
    M = 2j * math.pi * freq * np.eye(size) - W
    return 4 * (x_dev @ np.linalg.solve(M, x_dev * prob)).real


corner = 1 / (2 * math.pi * tau)
jump_S0 = jump_spectrum(1e-3 * corner)
jump_half = jump_spectrum(corner) / jump_S0
nodes, weights = np.polynomial.legendre.leggauss(10)
jump_seen = math.sqrt(sum(0.5 * band * w * jump_spectrum(0.5 * band * (1 + u))
                          for u, w in zip(nodes, weights)))
# finite jump size and nonlinearity leave deviations well below one percent
assert abs(jump_sigma / sigma_T - 1) < 0.01
assert abs(jump_S0 / S0 - 1) < 0.01
assert abs(jump_half - 0.5) < 0.01
assert abs(jump_seen / seen - 1) < 0.01

# Sizes of neglected effects
C_lattice = 12 * math.pi**4 / 5 * atoms * k * (T / debye)**3 * V
peak = -minimize_scalar(lambda x: -x**2 * math.exp(x) / (1 + math.exp(x))**2,
                        bounds=(0.5, 6), method="bounded").fun
C_spins = 1e-6 * atoms * V * k * peak
thouless = hbar * diffusion / length**2
tau_ee = hbar * thouless**2 / (spacing * (k * T)**2)   # scaling form, large prefactor omitted
wavelength = h * sound / (k * T)
G_photon = math.pi**2 * k**2 * T / (3 * h)
tau_photon = C / (G + G_photon)
assert C_lattice < 0.01 * C and spacing < 0.01 * k * T
assert tau_ee < 0.1 * tau_photon   # scaling form only; the actual time can exceed tau_photon

print(f"island: {length*1e9:.0f} x {width*1e9:.0f} x {thickness*1e9:.0f} nm, V = {V:.3e} m^3")
print(f"gamma = {gamma:.0f} J/(m^3 K^2), bath T = {T*1e3:.0f} mK")
print(f"rough coupling Sigma = {Sigma:.1e} W/(m^3 K^5)")
print(f"rough diffusion constant = {diffusion:.3f} m^2/s")
print(f"rough sound speed = {sound:.0f} m/s, Debye temperature = {debye:.0f} K")
print(f"rough atomic density = {atoms:.1e} 1/m^3")
print(f"heat capacity C = {C:.4e} J/K")
print(f"C/k = {C/k:.1f}")
print(f"thermal energy kT = {k*T/e*1e3:.5f} meV")
print(f"mean excitation energy = {C*T/2/e*1e3:.2f} meV")
print(f"sigma_E = {sigma_E:.4e} J = {sigma_E/e*1e3:.4f} meV")
print(f"variance of Te = {sigma_T**2:.4e} K^2")
print(f"sigma_T = {sigma_T*1e3:.4f} mK")
print(f"sigma_T/T = {100*sigma_T/T:.3f} percent")
for temp, value in level_sigma.items():
    print(f"level sum: sigma_T at {temp*1e3:.0f} mK = {value*1e3:.4f} mK")
print(f"scale of mean shift sigma_T^2/T = {sigma_T**2/T*1e6:.2f} microkelvin")
for label, res in (("30", small30), ("60", small60)):
    print(f"exact small island, kT/spacing = {label}: C/k = {res[0]:.2f}")
    print(f"  variance / formula = {res[1]:.4f}")
    print(f"  mean shift / (sigma_T^2/T) = {res[2]:.4f}")
    print(f"  weight within one sigma = {res[3]:.4f}")
print(f"phonon conductance G = {G:.4e} W/K")
print(f"relaxation time tau = {tau*1e6:.3f} microseconds")
print(f"corner frequency = {corner/1e3:.3f} kHz")
print(f"low-frequency noise sqrt(S_T) = {math.sqrt(S0)*1e6:.3f} microkelvin/sqrt(Hz)")
print(f"seen in a {band/1e3:.0f} kHz band: {seen*1e3:.4f} mK")
print(f"phonon jumps: sigma_T = {jump_sigma*1e3:.4f} mK")
print(f"phonon jumps: sqrt(S_T) = {math.sqrt(jump_S0)*1e6:.3f} microkelvin/sqrt(Hz)")
print(f"phonon jumps: S_T(corner)/S_T(0) = {jump_half:.4f}")
print(f"phonon jumps: seen in band = {jump_seen*1e3:.4f} mK")
print(f"level spacing / kT = {spacing/(k*T):.3e}")
print(f"lattice (bulk Debye estimate) / electron heat capacity = {C_lattice/C:.2e}")
print(f"1 ppm spins at Schottky peak / electrons = {100*C_spins/C:.2f} percent")
print(f"sigma of a common electron-spin temperature = {sigma_T/math.sqrt(1+C_spins/C)*1e3:.4f} mK")
print(f"Thouless energy / k = {thouless/k*1e3:.1f} mK")
print(f"electron-electron time, scaling form without its large prefactor = {tau_ee*1e6:.2f} microseconds")
print(f"hbar/(kT tau) = {hbar/(k*T*tau):.1e}")
print(f"thermal phonon wavelength h v/(kT) = {wavelength*1e9:.0f} nm")
print(f"one matched photon channel = {G_photon:.3e} W/K")
print(f"photon / phonon conductance = {G_photon/G:.2f}")
print(f"tau with that channel = {tau_photon*1e6:.3f} microseconds")
print("done: every assertion held")
```

It prints:

```
island: 1000 x 100 x 100 nm, V = 1.000e-20 m^3
gamma = 100 J/(m^3 K^2), bath T = 100 mK
rough coupling Sigma = 2.0e+09 W/(m^3 K^5)
rough diffusion constant = 0.010 m^2/s
rough sound speed = 4000 m/s, Debye temperature = 340 K
rough atomic density = 8.5e+28 1/m^3
heat capacity C = 1.0000e-19 J/K
C/k = 7243.0
thermal energy kT = 0.00862 meV
mean excitation energy = 31.21 meV
sigma_E = 1.1750e-22 J = 0.7334 meV
variance of Te = 1.3806e-06 K^2
sigma_T = 1.1750 mK
sigma_T/T = 1.175 percent
level sum: sigma_T at 50 mK = 0.8309 mK
level sum: sigma_T at 100 mK = 1.1750 mK
level sum: sigma_T at 200 mK = 1.6617 mK
scale of mean shift sigma_T^2/T = 13.81 microkelvin
exact small island, kT/spacing = 30: C/k = 98.70
  variance / formula = 1.0105
  mean shift / (sigma_T^2/T) = -1.0090
  weight within one sigma = 0.6835
exact small island, kT/spacing = 60: C/k = 197.39
  variance / formula = 1.0052
  mean shift / (sigma_T^2/T) = -1.0044
  weight within one sigma = 0.6828
phonon conductance G = 1.0000e-14 W/K
relaxation time tau = 10.000 microseconds
corner frequency = 15.915 kHz
low-frequency noise sqrt(S_T) = 7.431 microkelvin/sqrt(Hz)
seen in a 10 kHz band: 0.7022 mK
phonon jumps: sigma_T = 1.1753 mK
phonon jumps: sqrt(S_T) = 7.434 microkelvin/sqrt(Hz)
phonon jumps: S_T(corner)/S_T(0) = 0.4999
phonon jumps: seen in band = 0.7024 mK
level spacing / kT = 9.084e-04
lattice (bulk Debye estimate) / electron heat capacity = 6.98e-04
1 ppm spins at Schottky peak / electrons = 5.15 percent
sigma of a common electron-spin temperature = 1.1458 mK
Thouless energy / k = 76.4 mK
electron-electron time, scaling form without its large prefactor = 0.05 microseconds
hbar/(kT tau) = 7.6e-06
thermal phonon wavelength h v/(kT) = 1920 nm
one matched photon channel = 9.464e-14 W/K
photon / phonon conductance = 9.46
tau with that channel = 0.956 microseconds
done: every assertion held
```
